# Peak trap recombination in a forward-biased junction and its ideality factor: verification in Python

```python
"""
Result under test: for a trap at the intrinsic level with equal capture
lifetimes tau, the recombination rate at fixed quasi-Fermi splitting q*V
is greatest at n = p = ni*a, with a = exp(v/2) and v = q*V/(k*T):
    U_max = ni*(a - 1)/(2*tau),
    ideality m = 1/(d ln U_max/dv) = 2*(1 - exp(-v/2)) -> 2.
Symbols: n, p electron and hole densities; ni intrinsic density;
u = ln(n/p)/2 asymmetry; delta = (trap level - intrinsic level)/(k*T);
N doping on each side; F field at the junction plane; L = k*T/(q*F);
beta = q*(built-in voltage - V)/(k*T).
Densities are in cm^-3, lengths in cm, times in s, fields in V/cm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar = const.e, const.k, const.hbar

# Rough typical inputs: silicon diode with a short lifetime
T = 300.0
ni = 1e10
N = 1e16
tau = 1e-8
V0 = 0.3
eps_r = 11.7
D_n, D_p = 30.0, 10.0
tunnel_mass = 0.25
gap_eV = 1.12
B_rad, C_auger = 5e-15, 4e-31
N_band = 3e19

Vt = kB * T / q
eps = eps_r * const.epsilon_0 / 100.0
V_bi = 2 * Vt * np.log(N / ni)


def trap_rate(u, v, tau_n=tau, tau_p=tau, delta=0.0):
    """Net electron capture, from the steady-state trap occupancy."""
    n = ni * np.exp(v / 2 + u)
    p = ni * np.exp(v / 2 - u)
    n1, p1 = ni * np.exp(delta), ni * np.exp(-delta)
    total = (n + n1) / tau_n + (p + p1) / tau_p
    filled = (n / tau_n + p1 / tau_p) / total
    empty = (n1 / tau_n + p / tau_p) / total
    return (n * empty - n1 * filled) / tau_n


def numerical_peak(v, **trap):
    found = minimize_scalar(lambda u: -np.log(trap_rate(u, v, **trap)),
                            bounds=(-6, 6), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, np.exp(-found.fun)


def ideality(rate_of_v, v, step=1e-3):
    """Differential ideality factor by a central difference."""
    rise = np.log(rate_of_v(v + step)) - np.log(rate_of_v(v - step))
    return 2 * step / rise


def peak_formula(v):
    return ni * np.expm1(v / 2) / (2 * tau)


# Occupancy-based rate against the closed rate law, general trap
for u, v, t_n, t_p, d in [(1.3, 4.0, 1e-8, 5e-8, 2.0),
                          (-2.0, 9.0, 3e-8, 1e-8, -1.0)]:
    n, p = ni * np.exp(v / 2 + u), ni * np.exp(v / 2 - u)
    closed = (n * p - ni**2) / (t_p * (n + ni * np.exp(d))
                                + t_n * (p + ni * np.exp(-d)))
    assert np.isclose(trap_rate(u, v, t_n, t_p, d), closed, rtol=1e-9)

# Position and height of the maximum, and its ideality factor
for v in (0.5, 3.0, V0 / Vt, 20.0):
    u_best, rate_best = numerical_peak(v)
    assert abs(u_best) < 1e-5
    assert np.isclose(rate_best, peak_formula(v), rtol=1e-9)
    m_num = ideality(lambda w: numerical_peak(w)[1], v)
    assert abs(m_num - 2 * (1 - np.exp(-v / 2))) < 1e-5

# Unequal lifetimes and a displaced trap level
for v in (3.0, 12.0):
    a = np.exp(v / 2)
    t_n, t_p = 1e-7, 1e-8
    u_best, rate_best = numerical_peak(v, tau_n=t_n, tau_p=t_p)
    expected = ni * (a**2 - 1) / (2 * a * np.sqrt(t_n * t_p) + t_n + t_p)
    assert abs(u_best - 0.5 * np.log(t_n / t_p)) < 1e-5
    assert np.isclose(rate_best, expected, rtol=1e-9)
    rate_off = numerical_peak(v, delta=3.0)[1]
    expected = ni * (a**2 - 1) / (2 * tau * (a + np.cosh(3.0)))
    assert np.isclose(rate_off, expected, rtol=1e-9)
m_unequal = ideality(lambda w: numerical_peak(w, tau_n=1e-7)[1], 25.0)
assert abs(m_unequal - 2) < 1e-3


def junction_field(V):
    return np.sqrt(q * N * (V_bi - V) / eps)


def current_uniform_field(v, length):
    a = np.exp(v / 2)
    angle = np.arctan(np.sqrt((a - 1) / (a + 1)))
    return 2 * q * ni * length / tau * np.sqrt(a**2 - 1) * angle


def current_junction(v):
    """Trap current with the parabolic potential of the depletion layer."""
    V = v * Vt
    half_width = (V_bi - V) / junction_field(V)
    barrier = (V_bi - V) / (2 * Vt)
    area = quad(lambda s: trap_rate(barrier * (2 * s - s * s), v),
                0, 1, epsrel=1e-10, limit=200)[0]
    return 2 * q * half_width * area


def current_diffusion(v):
    speed = np.sqrt(D_n / tau) + np.sqrt(D_p / tau)
    return q * ni**2 / N * speed * np.expm1(v)


v0 = V0 / Vt
a0 = np.exp(v0 / 2)
F0 = junction_field(V0)
L0 = Vt / F0
W0 = 2 * (V_bi - V0) / F0
beta = (V_bi - V0) / Vt
assert np.isclose(q * N * (W0 / 2) / eps, F0, rtol=1e-10)

# Half-maximum width of the recombination zone
u_half = brentq(lambda u: trap_rate(u, v0) - trap_rate(0, v0) / 2, 0, 5)
assert np.isclose(u_half, np.arccosh(2 + 1 / a0), rtol=1e-8)

# Uniform-field current by quadrature, and its large-bias limit
for v in (3.0, v0):
    area = quad(lambda u: trap_rate(u, v), 0, 40,
                epsrel=1e-10, limit=200)[0]
    assert np.isclose(2 * q * L0 * area, current_uniform_field(v, L0),
                      rtol=1e-7)
J_limit = np.pi * q * ni * L0 * a0 / (2 * tau)
J_uniform = current_uniform_field(v0, L0)
assert abs(J_limit / J_uniform - 1) < 1 / a0

# Curvature of the potential and growth of the zone with bias
J_rec = current_junction(v0)
assert 0 < J_rec / J_uniform - 1 < 2 / beta
m_rec = ideality(current_junction, v0)
m_rec_estimate = 2 / (1 + 1 / beta)
# the estimate omits terms of order 10/beta^2, about 0.04 here
assert m_rec < 2 and abs(m_rec - m_rec_estimate) < 0.05

# Diffusion law: finite differences for D*n'' = n/tau, n(0) = 1
for D in (D_n, D_p):
    grid = np.linspace(0, 15 * np.sqrt(D * tau), 3001)
    h = grid[1] - grid[0]
    bands = np.zeros((3, grid.size - 2))
    bands[0, 1:] = bands[2, :-1] = D / h**2
    bands[1] = -2 * D / h**2 - 1 / tau
    source = np.zeros(grid.size - 2)
    source[0] = -D / h**2
    inner = solve_banded((1, 1), bands, source)
    flux = D * (3 - 4 * inner[0] + inner[1]) / (2 * h)
    assert np.isclose(flux, np.sqrt(D / tau), rtol=1e-3)

J_diff = current_diffusion(v0)
m_total = ideality(lambda v: current_junction(v) + current_diffusion(v), v0)
assert 1 < m_total < m_rec
v_cross = brentq(lambda v: np.log(current_junction(v)
                                  / current_diffusion(v)),
                 5.0, 0.6 / Vt)


# Trap-assisted tunnelling, WKB estimate: tunnel_gain adds carriers below
# the band edge to an unchanged classical density. The same wave functions
# lower the density above the edge, so this is not a net gain in capture.
def wkb_coefficient(field):
    root = np.sqrt(2 * tunnel_mass * const.m_e)
    return 4 / 3 * root * (kB * T)**1.5 / (q * hbar * field * 100)


def tunnel_gain(V):
    c = wkb_coefficient(junction_field(V))
    top = (V_bi - V) / (2 * Vt)
    return quad(lambda y: np.exp(y - c * y**1.5), 0, top, limit=200)[0]


y_test = 2.0
depth = y_test * kB * T
path = depth / (q * F0 * 100)
kappa = np.sqrt(2 * tunnel_mass * const.m_e * depth) / hbar
exponent = quad(lambda s: 2 * kappa * path * np.sqrt(1 - s), 0, 1)[0]
assert np.isclose(exponent, wkb_coefficient(F0) * y_test**1.5, rtol=1e-6)
gain = tunnel_gain(V0)
m_tunnel = ideality(lambda v: peak_formula(v) * (1 + tunnel_gain(v * Vt)),
                    v0)

# Field with the mobile charge kept, instead of a sharp depletion edge
charge = quad(lambda y: 1 - np.exp(-y) + (ni * a0 / N)**2 * np.exp(y),
              0, beta / 2)[0]
F_full = np.sqrt(2 * q * N * Vt / eps * charge)

U0 = peak_formula(v0)
n_peak = ni * a0
assert n_peak < N / 100
fermi_drop = (J_rec + J_diff) * L0 / (q * D_n / Vt * n_peak)
other_rate = B_rad * n_peak**2 + C_auger * n_peak**3
T_hot = 350.0
ni_ratio = (T_hot / T)**1.5 * np.exp(-gap_eV * q / (2 * kB)
                                     * (1 / T_hot - 1 / T))
hot_ratio = (ni_ratio * np.expm1(q * V0 / (2 * kB * T_hot))
             / np.expm1(v0 / 2))

print(f"temperature: {T:.0f} K; kT/q: {Vt*1e3:.3f} mV")
print(f"intrinsic density: {ni:.1e} cm^-3")
print(f"doping on each side: {N:.1e} cm^-3")
print(f"capture lifetime: {tau*1e9:.0f} ns")
print(f"relative permittivity: {eps_r}")
print(f"diffusion constants n, p: {D_n:.0f}, {D_p:.0f} cm^2/s")
print(f"forward bias: {V0:.2f} V; v = {v0:.3f}; a = {a0:.1f}")
print(f"built-in voltage: {V_bi:.3f} V; beta = {beta:.2f}")
print(f"n = p at the peak: {n_peak:.3e} cm^-3")
print(f"peak rate, formula: {U0:.4e} cm^-3 s^-1")
print(f"peak rate, numerical: {numerical_peak(v0)[1]:.4e} cm^-3 s^-1")
print("bias (V), peak rate (cm^-3 s^-1), ideality of peak rate:")
for V in (0.05, 0.1, 0.2, 0.3, 0.4):
    v = V / Vt
    m = ideality(lambda w: numerical_peak(w)[1], v)
    print(f"  {V:.2f}  {numerical_peak(v)[1]:.3e}  {m:.4f}")
print(f"field at junction plane: {F0/1e6:.4f} MV/cm")
print(f"depletion width: {W0*1e7:.1f} nm")
print(f"length L = kT/(qF): {L0*1e7:.2f} nm")
print(f"full width at half maximum, uniform field: {2*u_half*L0*1e7:.1f} nm")
print(f"trap current, uniform field: {J_uniform:.3e} A/cm^2")
print(f"trap current, large-bias limit: {J_limit:.3e} A/cm^2")
print(f"trap current, parabolic potential: {J_rec:.3e} A/cm^2")
print(f"diffusion current: {J_diff:.3e} A/cm^2")
print(f"ideality, trap current, numerical: {m_rec:.3f}")
print(f"ideality, trap current, estimate: {m_rec_estimate:.3f}")
print(f"ideality, total current: {m_total:.3f}")
print(f"equal trap and diffusion currents, sharp depletion edge: {v_cross*Vt:.3f} V")
print("neglected effects at the example bias:")
print(f"tunnelling mass: {tunnel_mass} electron masses")
print(f"WKB tunnelling term, classical density unchanged: {100*gain:.0f} %")
print(f"ideality of peak rate with that term: {m_tunnel:.3f}")
for offset in (0.02, 0.10):
    d = offset / Vt
    change = numerical_peak(v0, delta=d)[1] / U0 - 1
    m = ideality(lambda w: numerical_peak(w, delta=d)[1], v0)
    print(f"trap off by {offset:.2f} eV: rate {100*change:+.2f} %, "
          f"ideality {m:.3f}")
print(f"mobile charge changes field by: {100*(F_full/F0-1):+.1f} %")
print(f"quasi-Fermi drop across L: {fermi_drop*1e6:.2g} uV")
print(f"radiative coefficient: {B_rad:.0e} cm^3/s")
print(f"Auger coefficient: {C_auger:.0e} cm^6/s")
print(f"radiative + Auger over trap rate at n = p: {other_rate/U0:.1e}")
print(f"doping over band density of states: {N/N_band:.1e}")
print(f"fixed gap used for heating estimate: {gap_eV:.2f} eV")
print(f"peak rate at {T_hot:.0f} K over {T:.0f} K: {hot_ratio:.1f}")
print("no test failed")
```

Output:

```
temperature: 300 K; kT/q: 25.852 mV
intrinsic density: 1.0e+10 cm^-3
doping on each side: 1.0e+16 cm^-3
capture lifetime: 10 ns
relative permittivity: 11.7
diffusion constants n, p: 30, 10 cm^2/s
forward bias: 0.30 V; v = 11.605; a = 331.0
built-in voltage: 0.714 V; beta = 16.03
n = p at the peak: 3.310e+12 cm^-3
peak rate, formula: 1.6502e+20 cm^-3 s^-1
peak rate, numerical: 1.6502e+20 cm^-3 s^-1
bias (V), peak rate (cm^-3 s^-1), ideality of peak rate:
  0.05  8.151e+17  1.2396
  0.10  2.959e+18  1.7109
  0.20  2.343e+19  1.9582
  0.30  1.650e+20  1.9940
  0.40  1.145e+21  1.9991
field at junction plane: 0.0253 MV/cm
depletion width: 327.3 nm
length L = kT/(qF): 10.21 nm
full width at half maximum, uniform field: 26.9 nm
trap current, uniform field: 8.492e-05 A/cm^2
trap current, large-bias limit: 8.509e-05 A/cm^2
trap current, parabolic potential: 9.312e-05 A/cm^2
diffusion current: 1.517e-05 A/cm^2
ideality, trap current, numerical: 1.853
ideality, trap current, estimate: 1.883
ideality, total current: 1.655
equal trap and diffusion currents, sharp depletion edge: 0.404 V
neglected effects at the example bias:
tunnelling mass: 0.25 electron masses
WKB tunnelling term, classical density unchanged: 36 %
ideality of peak rate with that term: 2.021
trap off by 0.02 eV: rate -0.09 %, ideality 1.992
trap off by 0.10 eV: rate -6.46 %, ideality 1.874
mobile charge changes field by: -6.4 %
quasi-Fermi drop across L: 0.18 uV
radiative coefficient: 5e-15 cm^3/s
Auger coefficient: 4e-31 cm^6/s
radiative + Auger over trap rate at n = p: 3.3e-10
doping over band density of states: 3.3e-04
fixed gap used for heating estimate: 1.12 eV
peak rate at 350 K over 300 K: 12.1
no test failed
```
